# Why does backward recursion work for the pendular states of LiH, and how large is its error?

## Question

I want the pendular states of LiH in a static electric field, with the molecule treated as a rigid rotor. In a basis of spherical harmonics the Schrödinger equation becomes a three-term recurrence,

$$y_{n+1}+a_n y_n+b_n y_{n-1}=0,\qquad n\ge 1. \tag{1}$$

I can run it upward from $y_0$ and $y_1$. Or I can use Miller's method: pick a cutoff $N$, set $y_{N+1}=0$ and $y_N=1$, run it downward, and rescale the result at $n=0$. Why should such an arbitrary start give the right coefficients, and what error does a finite $N$ leave? And how is the method connected with the following continued fraction?

$$K=\cfrac{-b_1}{a_1-\cfrac{b_2}{a_2-\cfrac{b_3}{a_3-\cdots}}} \tag{2}$$

I would like an example with so few levels that I can check it by hand.

## Answer

The downward sweep from $N$ computes the $N$th approximant of the fraction, and both select the *minimal* solution of the recurrence. I first derive the convergence criterion and the error, then solve a three-level rotor in closed form, and then compare it with the rotor that has all its levels.

### 1. Pincherle's theorem

Assume $b_n\neq0$ for all $n\ge1$, and arithmetic without rounding. Two consecutive values then fix a solution in both directions, so the solutions of (1) form a two-dimensional space.

A nonzero solution $f$ is called **minimal** if $f_n/g_n\to0$ as $n\to\infty$ for some solution $g$, which is called **dominant**. Every solution independent of $f$ has the form $\alpha g+\beta f$ with $\alpha\ne0$ and is dominant too. Hence $f$ is unique up to a factor.

Dividing (1) by $y_n$ gives a recurrence for the ratios $r_n=y_n/y_{n-1}$:

$$r_n=\frac{-b_n}{a_n+r_{n+1}}.$$

Miller's start is $r_{N+1}=0$. Substituting downward shows that $r_1=y_1/y_0$ equals $K_N$, the fraction (2) cut off after $a_N$. A ratio with a vanishing denominator is counted as infinite.

Introduce the basis solutions $p$ and $q$ with $(p_0,p_1)=(1,0)$ and $(q_0,q_1)=(0,1)$. The solution that vanishes at $N+1$ is proportional to $q_{N+1}p_n-p_{N+1}q_n$, so

$$K_N=-\frac{p_{N+1}}{q_{N+1}}. \tag{3}$$

**Theorem.** The fraction (2) converges to a finite value if and only if (1) has a minimal solution with $f_0\ne0$. Its value is then $f_1/f_0$.

*Proof.* Suppose $K_N\to K$, and put $f=p+Kq$. By (3), $f_{N+1}/q_{N+1}=K-K_N\to0$. Thus $f$ is minimal, with $f_0=1$ and $f_1=K$.

Conversely, let $f$ be minimal and scaled to $f_0=1$, so that $f=p+f_1q$. Since $q_0=0$, the solution $q$ is independent of $f$ and therefore dominant. Then $K_N=f_1-f_{N+1}/q_{N+1}\to f_1$. ∎

Either condition can fail. If the minimal solution has $f_0=0$, it is a multiple of $q$, and (3) gives $|K_N|\to\infty$. If all $a_n$ vanish, $p$ is zero at odd $n$ and $q$ at even $n$. The $K_N$ are then alternately infinite and zero, so no minimal solution exists.

### 2. The error of Miller's method

Let $f$ and $g$ be independent solutions and write $\rho_n=f_n/g_n$. The solution that vanishes at $N+1$ and equals $f_0$ at $n=0$ is

$$y_n^{(N)}=f_0\,\frac{f_n-\rho_{N+1}\,g_n}{f_0-\rho_{N+1}\,g_0}.$$

Provided none of the denominators vanishes, its relative error $\delta_n^{(N)}=y_n^{(N)}/f_n-1$ is

$$\boxed{\;\delta_n^{(N)}=\frac{\rho_{N+1}\left(\dfrac{g_0}{f_0}-\dfrac{g_n}{f_n}\right)}{1-\rho_{N+1}\,\dfrac{g_0}{f_0}}\;} \tag{4}$$

This identity uses linear independence and no limit. If $f$ is minimal, then $\rho_{N+1}\to0$, the error at fixed $n$ tends to zero, and the denominator tends to one. For $|\rho_{N+1}g_0/f_0|\ll1$ we obtain the short form

$$\delta_n^{(N)}\simeq\frac{f_{N+1}}{g_{N+1}}\left(\frac{g_0}{f_0}-\frac{g_n}{f_n}\right). \tag{5}$$

The sweep makes no reference to $g$, so (4) has the same value for every choice of $g$. The choice $g=q$ makes its denominator equal to one. With $\sigma_n=f_n/q_n$,

$$\delta_n^{(N)}=-\frac{\sigma_{N+1}}{\sigma_n},\qquad 1\le n\le N. \tag{6}$$

The same quantities govern the upward recursion. Starting from $y_0=f_0$ and $y_1=(1+\eta)f_1$ produces $y_n=f_n+\eta f_1q_n$, whose relative error is $\eta\,\sigma_1/\sigma_n$. The decay of $\sigma_n$ that removes the error of the downward sweep therefore amplifies a starting error in the upward one.

### 3. The rotor

Take a rigid linear rotor with rotational constant $B$ (an energy) and a permanent dipole $\mu$ along its axis. Let it couple to the field $\mathcal E$ through this dipole alone:

$$H=B\,\mathbf J^2-\mu\mathcal E\cos\theta .$$

Here $\mathbf J$ is in units of $\hbar$ and $\theta$ is the angle between dipole and field. The projection $M$ of $\mathbf J$ on the field is conserved, and I take $M=0$. Define $\omega=\mu\mathcal E/B>0$ and the real reduced energy $\varepsilon=E/B$, and expand $\psi=\sum_n y_nY_{n0}$.

The operator $\cos\theta$ connects neighbouring levels, with $\langle n|\cos\theta|n-1\rangle=n/\sqrt{4n^2-1}$. The rows $n\ge1$ of the Schrödinger equation are therefore

$$v_{n+1}y_{n+1}-d_ny_n+v_ny_{n-1}=0, \tag{7}$$

$$d_n=n(n+1)-\varepsilon,\qquad v_n=\frac{\omega n}{\sqrt{4n^2-1}}.$$

This is (1) with $a_n=-d_n/v_{n+1}$ and $b_n=v_n/v_{n+1}\neq0$. The downward step becomes

$$r_n=\frac{v_n}{d_n-v_{n+1}r_{n+1}}. \tag{8}$$

The remaining row, $n=0$, reads

$$\varepsilon=-v_1\,\frac{y_1}{y_0}. \tag{9}$$

Sections 1 and 2 do not use this row, so they apply at any trial energy. Equation (9) then selects the eigenvalues.

For numbers I use a model rotor with the assumed values $B/hc$ = 7.5 cm⁻¹ and $\mu$ = 6 D. The results belong to this model and are not data for LiH.

### 4. The smallest model: three levels

A truncation error needs one level to normalize at, one to compare at, and one to discard. So keep $n=0,1,2$. In this section $f$ is the solution with $f_3=0$. The condition $\sigma_3=0$ takes the place of $\sigma_n\to0$, and (4) and (6) apply because they need no limit.

Rows $n=2$ and $n=1$ of (7) give

$$(f_0,f_1,f_2)\propto\left(d_1d_2-v_2^2,\;\;v_1d_2,\;\;v_1v_2\right).$$

The fraction terminates, and its value is

$$K_2=\frac{v_1}{d_1-v_2^2/d_2}=\frac{v_1d_2}{d_1d_2-v_2^2}=\frac{f_1}{f_0}.$$

This is the finite version of Pincherle's formula. It is infinite where $f_0=0$, namely at $\varepsilon=4\pm2\sqrt{1+\omega^2/15}$, which shows the role of the condition $f_0\ne0$.

Now start Miller's sweep one level too low, at $N=1$. Setting $y_2=0$ gives $y_1/y_0=K_1=v_1/d_1$. Away from those poles, and for $d_1d_2\neq0$, the error is

$$\delta_1^{(1)}=\frac{K_1}{K_2}-1=-\frac{v_2^2}{d_1d_2}=-\frac{4\omega^2}{15(2-\varepsilon)(6-\varepsilon)}. \tag{10}$$

To compare with the general formula, run (7) upward from $q_0=0$, $q_1=1$, which gives $q_2=d_1/v_2$. Then (6) predicts

$$-\frac{\sigma_2}{\sigma_1}=-\frac{f_2}{f_1}\,\frac{q_1}{q_2}=-\frac{v_2}{d_2}\,\frac{v_2}{d_1},$$

in agreement with (10).

**Numbers.** Inserting $K_2$ in (9) gives the secular equation

$$\varepsilon(\varepsilon-2)(\varepsilon-6)=\omega^2\left(\tfrac35\varepsilon-2\right).$$

Choose $\omega^2=20$, which for the model rotor is a field of 3.33 × 10⁵ V/cm. The cubic factorizes as $(\varepsilon+2)(\varepsilon^2-10\varepsilon+20)=0$, with roots $-2$ and $5\pm\sqrt5$.

In the ground state, $\varepsilon=-2$, we have $d_1=4$, $d_2=8$, $v_1^2=20/3$ and $v_2^2=16/3$. The table lists $f$, the sweep from $N=1$, and two choices of the second solution.

| Solution | $n=0$ | $n=1$ | $n=2$ |
|---|---|---|---|
| $f$ | $1$ | $\sqrt{3/5}$ | $1/(2\sqrt5)$ |
| $y^{(1)}$ | $1$ | $\sqrt{5/12}$ | $0$ |
| $q$ | $0$ | $1$ | $\sqrt3$ |
| $g=q+\sqrt{15}\,f$ | $\sqrt{15}$ | $4$ | $3\sqrt3/2$ |

The state $f$ is oriented along the field, with $\langle\cos\theta\rangle=16/(11\sqrt5)$ = 0.650. The first two rows give $y_1^{(1)}/f_1=5/6$, so Miller's error is $-1/6$. The general formulas give the following:

- With $q$ as the second solution, the short form (5) yields $-\sigma_2/\sigma_1=-1/6$.
- With $g$, we have $\rho_2=1/(3\sqrt{15})$ and $g_0/f_0-g_1/f_1=-\sqrt{15}/3$. The short form yields $-1/9$.
- The denominator of (4) for this $g$ is $1-1/3=2/3$. Dividing by it restores $-1/6$.

The short form thus depends on the choice of $g$ at finite $N$, and the denominator in (4) removes that dependence.

### 5. The rotor with all its levels

**A minimal solution exists at every real energy.** The couplings $v_n$ decrease from $v_1=\omega/\sqrt3$ towards $\omega/2$, while $d_n$ grows without bound. Choose $m\ge1$ such that $d_n\ge3v_1$ for all $n\ge m$.

For these $n$, the step (8) is an increasing function of $r_{n+1}$ and maps $[0,\tfrac12]$ into $(0,\tfrac12)$. Raising $N$ by one replaces $r_{N+1}=0$ by a positive number. Each $r_n$ with $n\ge m$ therefore increases with $N$, stays bounded, and converges.

Pincherle's theorem, applied to the rows $n\ge m$, now supplies a minimal solution $f$, which (7) continues down to $n=0$. Its ratios are the limits of the $r_n$, so (8) gives

$$\frac{f_n}{f_{n-1}}\sim\frac{v_n}{d_n}\sim\frac{\omega}{2n^2}\qquad(n\to\infty).$$

In particular, $f$ is square-summable.

**Dominant solutions are not normalizable.** By (7), the combination

$$W=v_{k+1}\left(f_kg_{k+1}-f_{k+1}g_k\right)$$

is independent of $k$, and it is nonzero for independent solutions. Since $f_k\to0$, the solution $g$ must be unbounded. Hence $|g_k|\ge|g_{k-1}|$ at some $k\ge m$. Equation (7) then gives $|g_{k+1}|\ge2|g_k|$, and this growth repeats at each later step. It follows that $g_{k+1}/g_k\sim d_k/v_{k+1}$.

A pendular state must therefore be a multiple of $f$. It has $f_0\ne0$, because otherwise row $n=0$ would force $f_1=0$ as well. By (9), the energies are the roots of $\varepsilon=-v_1K(\varepsilon)$.

**The three-level error reappears at the cutoff.** For $f_0\neq0$ the solution $q$ is dominant. Inserting the two asymptotic ratios in (6) gives

$$\delta_N^{(N)}=-\frac{\sigma_{N+1}}{\sigma_N}\sim-\frac{v_{N+1}^2}{d_Nd_{N+1}}\sim-\frac{\omega^2}{4N^4}. \tag{11}$$

The middle expression is (10) with the levels $1,2$ replaced by $N,N+1$. At fixed $n$, equation (6) shows that raising the cutoff from $N-1$ to $N$ multiplies the error by this same ratio $\sigma_{N+1}/\sigma_N$.

**Numbers.** Keep $\omega^2=20$ and the trial energy $\varepsilon=-2$, and set $f_0=1$. Here $m=2$ serves and $q_2>q_1>0$, so all $q_k$ with $k\ge1$ are positive. For $g=q$ the constant is $W=v_1$. Dividing it by $v_{k+1}q_kq_{k+1}$ gives $\sigma_k-\sigma_{k+1}$, and summing gives

$$\sigma_n=\sum_{k=n}^{\infty}\frac{v_1}{v_{k+1}\,q_k\,q_{k+1}}. \tag{12}$$

The error (6) can thus be found from the upward recursion of $q$, without a downward sweep. All terms are positive, so at this energy Miller's method underestimates each coefficient with $1\le n\le N$.

For $k\ge2$ we have $q_{k+2}\ge4q_k$ and $v_{k+1}/v_{k+2}<2$, so each term is less than half the preceding one. Stopping at $k=10$ leaves a remainder smaller than the last term kept, which is 3.0 × 10⁻²¹. The sum gives $f_1=\sigma_1$ = 0.782259863.

| $N$ | $K_N$ | $K_N/f_1-1$ | $-\sigma_{N+1}/\sigma_1$ | $\delta_N^{(N)}$ | $-v_{N+1}^2/(d_Nd_{N+1})$ |
|---|---|---|---|---|---|
| 1 | 0.645497224 | −0.175 | −0.175 | −0.175 | −0.167 |
| 2 | 0.774596669 | −0.00980 | −0.00980 | −0.0560 | −0.0459 |
| 3 | 0.782125147 | −1.72 × 10⁻⁴ | −1.72 × 10⁻⁴ | −0.0176 | −0.0165 |
| 4 | 0.782258876 | −1.26 × 10⁻⁶ | −1.26 × 10⁻⁶ | −0.00733 | −0.00717 |
| 5 | 0.782259860 | −4.55 × 10⁻⁹ | −4.55 × 10⁻⁹ | −0.00361 | −0.00358 |

The third column is the error of the downward sweep at $n=1$, and the fourth is its prediction from (6) and (12). The last two columns compare the error at the top retained level with the three-level form in (11). At $N=5$ they differ by 0.93 %. In the upward direction, a relative error in $y_1$ has grown by the factor $\sigma_1/\sigma_6$ = 2.20 × 10⁸ on reaching $n=6$.

The ratio $K_1/K_2=5/6$ is the same as in the three-level model. The full rotor therefore has

$$\delta_1^{(1)}=-\tfrac16+\tfrac56\,\delta_1^{(2)},$$

which is the three-level error plus a term from the levels that model omits.

Finally, let the energy vary and solve $\varepsilon=-v_1K_N(\varepsilon)$. The lowest root is $1-\sqrt{23/3}$ = −1.7689 for $N=1$, it is $-2$ for $N=2$, and it is −2.0119 for $N=10$. For the model rotor, the ground-state energy $E/hc$ is −15.00 cm⁻¹ with three levels and −15.09 cm⁻¹ with eleven.